# Counting equivalent film orientations: antiparallel boron nitride on a C6v surface: a program that tests the result

```python
"""
Result under test: a film orientation on a crystal surface has
    N = |G| / |H|
symmetry-equivalent orientations, where
    G = point group of the surface (operations that keep the outward normal),
    F = point group of the film in its given orientation,
    H = G intersected with F (the shared subgroup).
For aligned monolayer boron nitride on a C6v surface N = 2, antiparallel.

One side: G, F and H are found from the lattices by testing operations.
Other side: the energy of a finite flake at fixed height is summed atom by
atom for orientations 5 degrees apart, minimized over a grid of in-plane
translations, and degenerate angles are counted.
Lengths are in nm, energies in eV, angles in degrees.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge

A_METAL = 0.255        # spacing of metal atoms, rough value for copper
A_FILM = 0.250         # boron nitride lattice constant, rough value
HEIGHT = 0.30          # height of the flake above the top metal layer
STIFFNESS = 20.0       # Morse decay constant, 1/nm
DEPTH_B, DEPTH_N = 0.04, 0.05      # Morse well depths
RADIUS_B, RADIUS_N = 0.30, 0.32    # Morse equilibrium distances
TEMPERATURE = 1300.0   # growth temperature in K, rough value
FLAKE_SIDE = 6         # boron atoms along one edge of the triangle
ANGLE_STEP = 5
TOLERANCE = 1e-9       # eV; rounding and lattice-sum tails are far smaller


def rotation(degrees):
    c, s = np.cos(np.radians(degrees)), np.sin(np.radians(degrees))
    return np.array([[c, -s], [s, c]])


def mirror(degrees):
    """Reflection that keeps the line at the given angle."""
    c, s = np.cos(np.radians(2 * degrees)), np.sin(np.radians(2 * degrees))
    return np.array([[c, s], [s, -c]])


CANDIDATES = ([rotation(30 * m) for m in range(12)]
              + [mirror(15 * m) for m in range(12)])


def is_integer(values):
    return np.allclose(values, np.round(values), atol=1e-8)


def point_group(lattice, offsets):
    """Operations mapping every sublattice to itself.
    Lattice vectors are columns; offsets are fractional, the first is zero."""
    found = []
    for operation in CANDIDATES:
        m = np.linalg.inv(lattice) @ operation @ lattice
        if is_integer(m) and all(is_integer(m @ o - o) for o in offsets):
            found.append(operation)
    return found


def intersection(group_1, group_2):
    return [g for g in group_1
            if any(np.allclose(g, f, atol=1e-8) for f in group_2)]


# Surfaces: lattice, fractional offsets of the layers, depths of the layers
HEX = np.array([[1.0, 0.5], [0.0, np.sqrt(3) / 2]])
third = np.array([1.0, 1.0]) / 3
zero = np.zeros(2)
layer_gap = A_METAL * np.sqrt(2 / 3)
rectangle = A_METAL * np.diag([1.0, np.sqrt(2)])
SURFACES = {
    "C6v top layer of (111)": (A_METAL * HEX, [zero], [0.0]),
    "C3v three layers (111)": (A_METAL * HEX, [zero, third, 2 * third],
                               [0.0, layer_gap, 2 * layer_gap]),
    "C4v square layer": (A_METAL * np.eye(2), [zero], [0.0]),
    "C2v rectangular layer": (rectangle, [zero], [0.0]),
    "Cs shifted double layer": (rectangle, [zero, np.array([0.3, 0.0])],
                                [0.0, 0.1]),
}
EXPECTED_ORDERS = [12, 6, 8, 4, 2]

# Film lattice: boron at the origin, nitrogen at minus one third
film_lattice = A_FILM * HEX
film_group = point_group(film_lattice, [zero, -third])

# Triangular flake in which every edge nitrogen has two boron neighbours
n = FLAKE_SIDE
boron = np.array([[i, j] for i in range(n) for j in range(n - i)], float)
corners = [(0, 0), (n, 0), (0, n)]
nitrogen = np.array([[i, j] for i in range(n + 1) for j in range(n + 1 - i)
                     if (i, j) not in corners], float) - third
flake = np.vstack([boron, nitrogen]) @ film_lattice.T
flake -= (boron @ film_lattice.T).mean(axis=0)
well = np.r_[np.full(len(boron), DEPTH_B), np.full(len(nitrogen), DEPTH_N)]
radius = np.r_[np.full(len(boron), RADIUS_B), np.full(len(nitrogen), RADIUS_N)]

cells = np.array([[i, j] for i in range(-8, 9) for j in range(-8, 9)], float)
shifts = np.array([[i, j] for i in range(6) for j in range(6)], float) / 6
angles = np.arange(0, 120, ANGLE_STEP)   # the flake repeats after 120 degrees


def flake_energy(surface, angle):
    """Lowest Morse energy of the rigid flake over the translation grid."""
    lattice, offsets, depths = surface
    inverse = np.linalg.inv(lattice)
    sites = cells @ lattice.T
    turned = flake @ rotation(angle).T
    placed = turned[None, :, :] + (shifts @ lattice.T)[:, None, :]
    total = np.zeros(len(shifts))
    for offset, depth in zip(offsets, depths):
        fractional = placed @ inverse.T - offset
        near = (fractional - np.round(fractional)) @ lattice.T
        dx = near[..., 0, None] - sites[:, 0]
        dy = near[..., 1, None] - sites[:, 1]
        distance = np.sqrt(dx**2 + dy**2 + (HEIGHT + depth)**2)
        x = np.exp(-STIFFNESS * (distance - radius[None, :, None]))
        total += ((x * x - 2 * x).sum(axis=2) * well).sum(axis=1)
    return total.min()


print("INPUTS")
print(f"metal spacing {A_METAL:.3f} nm, film lattice constant {A_FILM:.3f} nm")
print(f"flake height {HEIGHT:.2f} nm, Morse decay constant {STIFFNESS:.0f} 1/nm")
print(f"Morse depths: B {DEPTH_B:.2f} eV, N {DEPTH_N:.2f} eV")
print(f"Morse distances: B {RADIUS_B:.2f} nm, N {RADIUS_N:.2f} nm")
print(f"flake: {len(boron)} boron and {len(nitrogen)} nitrogen atoms")
print(f"order of film point group seen from above: {len(film_group)}")
assert len(film_group) == 6

print("COUNTS: |G|, |H|, |G|/|H|, degenerate angles found in energy scan")
scans = {}
largest_spread, smallest_gap = 0.0, np.inf
for (name, surface), order in zip(SURFACES.items(), EXPECTED_ORDERS):
    group = point_group(surface[0], surface[1])
    assert len(group) == order
    energies = np.array([flake_energy(surface, a) for a in angles])
    scans[name] = energies
    for angle in (0, 10, 30):
        turn = rotation(angle)
        turned_group = [turn @ f @ turn.T for f in film_group]
        shared = intersection(group, turned_group)
        predicted = len(group) / len(shared)
        difference = np.abs(energies - energies[angle // ANGLE_STEP])
        same = difference < TOLERANCE
        largest_spread = max(largest_spread, difference[same].max())
        smallest_gap = min(smallest_gap, difference[~same].min())
        listing = " ".join(str(a) for a in angles[same])
        print(f"{name}, film at {angle} deg: {len(group)}, {len(shared)}, "
              f"{predicted:.0f}, {same.sum()} (at {listing} deg)")
        assert same.sum() == predicted
print(f"largest energy spread among equivalent angles: {largest_spread:.1e} eV")
print(f"smallest gap to an inequivalent angle: {smallest_gap:.1e} eV")

# Direct orbit of the three boron-to-nitrogen bonds on the C6v surface
bonds = np.array([-third, -third + [1, 0], -third + [0, 1]]) @ film_lattice.T


def bond_star(vectors):
    return frozenset(tuple(int(v) for v in np.round(row * 1e6))
                     for row in vectors)


c6v_name, c3v_name = list(SURFACES)[:2]
c6v_group = point_group(*SURFACES[c6v_name][:2])
stars = [bond_star(bonds @ g.T) for g in c6v_group]
kept = stars.count(bond_star(bonds))
reversed_count = stars.count(bond_star(-bonds))
assert len(set(stars)) == 2 and kept == 6 and reversed_count == 6
print("BOND STAR ON THE C6v SURFACE")
for label, sign in (("first", 1), ("second", -1)):
    directions = np.degrees(np.arctan2(sign * bonds[:, 1],
                                       sign * bonds[:, 0])) % 360
    text = " ".join(f"{d:.0f}" for d in sorted(np.round(directions) % 360))
    print(f"B-to-N bond directions, {label} variant: {text} deg")
print(f"operations keeping / reversing the bonds: {kept} / {reversed_count}")

# Energetics of the aligned flake and size of neglected effects
top_only, layered = scans[c6v_name], scans[c3v_name]
lowest = angles[top_only < top_only.min() + TOLERANCE]
assert set(lowest.tolist()) == {0, 60}
index_60 = 60 // ANGLE_STEP
splitting = abs(layered[0] - layered[index_60])
assert splitting > 100 * TOLERANCE
thermal = boltzmann * TEMPERATURE / charge
favoured = 1 / (1 + np.exp(-splitting / thermal))
needed = thermal * np.log(10) / len(boron)
tilt_cost = top_only[1] - top_only[0]
moire = A_METAL * A_FILM / (A_METAL - A_FILM)
variants = len(set(stars))
print("ENERGIES AND NEGLECTED EFFECTS")
print(f"lowest-energy angles, top layer only: {lowest[0]} and {lowest[1]} deg")
print(f"flake energy at 0 deg, top layer only: {top_only[0]:.4f} eV")
print(f"flake energy at 60 deg, top layer only: {top_only[index_60]:.4f} eV")
print(f"flake energy at 30 deg, top layer only: "
      f"{top_only[30 // ANGLE_STEP]:.4f} eV")
print(f"cost of a 5 deg misalignment at fixed height: {tilt_cost:.4f} eV")
print(f"thermal energy at {TEMPERATURE:.0f} K: {thermal:.4f} eV")
print(f"splitting of variants by deeper layers at fixed height: {splitting * 1e3:.4f} meV")
print(f"favoured-variant fraction with this splitting: {favoured:.5f}")
print(f"splitting per boron atom for 10:1 preference: {needed * 1e3:.2f} meV")
print(f"chance that two meeting grains differ, equal variants: "
      f"{1 - 1 / variants:.3f}")
print(f"same chance with the model splitting: "
      f"{2 * favoured * (1 - favoured):.5f}")
print(f"same chance at 10:1 preference: {2 * (10 / 11) * (1 / 11):.3f}")
print(f"lattice mismatch: {100 * (A_METAL / A_FILM - 1):.1f} percent")
print(f"moire period of the aligned film: {moire:.2f} nm")
print("finished without a failed check")
```

It prints:

```
INPUTS
metal spacing 0.255 nm, film lattice constant 0.250 nm
flake height 0.30 nm, Morse decay constant 20 1/nm
Morse depths: B 0.04 eV, N 0.05 eV
Morse distances: B 0.30 nm, N 0.32 nm
flake: 21 boron and 25 nitrogen atoms
order of film point group seen from above: 6
COUNTS: |G|, |H|, |G|/|H|, degenerate angles found in energy scan
C6v top layer of (111), film at 0 deg: 12, 6, 2, 2 (at 0 60 deg)
C6v top layer of (111), film at 10 deg: 12, 3, 4, 4 (at 10 50 70 110 deg)
C6v top layer of (111), film at 30 deg: 12, 6, 2, 2 (at 30 90 deg)
C3v three layers (111), film at 0 deg: 6, 6, 1, 1 (at 0 deg)
C3v three layers (111), film at 10 deg: 6, 3, 2, 2 (at 10 110 deg)
C3v three layers (111), film at 30 deg: 6, 3, 2, 2 (at 30 90 deg)
C4v square layer, film at 0 deg: 8, 2, 4, 4 (at 0 30 60 90 deg)
C4v square layer, film at 10 deg: 8, 1, 8, 8 (at 10 20 40 50 70 80 100 110 deg)
C4v square layer, film at 30 deg: 8, 2, 4, 4 (at 0 30 60 90 deg)
C2v rectangular layer, film at 0 deg: 4, 2, 2, 2 (at 0 60 deg)
C2v rectangular layer, film at 10 deg: 4, 1, 4, 4 (at 10 50 70 110 deg)
C2v rectangular layer, film at 30 deg: 4, 2, 2, 2 (at 30 90 deg)
Cs shifted double layer, film at 0 deg: 2, 1, 2, 2 (at 0 60 deg)
Cs shifted double layer, film at 10 deg: 2, 1, 2, 2 (at 10 50 deg)
Cs shifted double layer, film at 30 deg: 2, 2, 1, 1 (at 30 deg)
largest energy spread among equivalent angles: 1.8e-15 eV
smallest gap to an inequivalent angle: 2.6e-05 eV
BOND STAR ON THE C6v SURFACE
B-to-N bond directions, first variant: 90 210 330 deg
B-to-N bond directions, second variant: 30 150 270 deg
operations keeping / reversing the bonds: 6 / 6
ENERGIES AND NEGLECTED EFFECTS
lowest-energy angles, top layer only: 0 and 60 deg
flake energy at 0 deg, top layer only: -7.5736 eV
flake energy at 60 deg, top layer only: -7.5736 eV
flake energy at 30 deg, top layer only: -7.2872 eV
cost of a 5 deg misalignment at fixed height: 0.0958 eV
thermal energy at 1300 K: 0.1120 eV
splitting of variants by deeper layers at fixed height: 0.1122 meV
favoured-variant fraction with this splitting: 0.50025
splitting per boron atom for 10:1 preference: 12.28 meV
chance that two meeting grains differ, equal variants: 0.500
same chance with the model splitting: 0.50000
same chance at 10:1 preference: 0.165
lattice mismatch: 2.0 percent
moire period of the aligned film: 12.75 nm
finished without a failed check
```
